# Holding an insulating surface at constant potential under ion bombardment: test program

```python
# Result under test: an insulating surface that collects a net positive current
# density J through capacitance C per area keeps a constant potential when the
# electrode voltage is ramped at dVe/dt = -J/C.  For any other ramp the surface
# drifts at (J + C dVe/dt)/(C + Cs), if the ion current at the surface is
# taken as fixed.
# Symbols: Ve electrode voltage, Vs surface voltage (both from the sheath edge),
# Cs slow sheath capacitance per area, s sheath thickness, Te electron
# temperature in volts, M ion mass.  SI units inside, engineering units printed.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e, eps0, m_e = const.e, const.epsilon_0, const.m_e
M = 39.948 * const.atomic_mass          # argon ion
US = 1e-6                               # one microsecond in s
J = 1e-3 * 1e4                          # 1 mA/cm2 in A/m2
C = 100e-12 * 1e4                       # 100 pF/cm2 in F/m2
Te, V0, T = 3.0, 100.0, 2.0 * US        # V, V, s
eps_r, resistivity, E_break = 9.0, 1e14 * 1e-2, 0.1e8   # rough alumina values
gamma = 0.1                             # rough secondary electron yield
pressure_mTorr, T_gas, sigma_cx = 10.0, 300.0, 5e-15 * 1e-4

# Derived formulas
ramp = -J / C
u_bohm = np.sqrt(e * Te / M)
n_edge = J / (e * u_bohm)


def child_thickness(V):
    return np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / J)


s0 = child_thickness(V0)
Cs = eps0 / (3 * s0)


def drift_formula(rate, current=J):
    return (current + C * rate) / (C + Cs)


# Independent field solution: Bohm ions plus Boltzmann electrons in the sheath
def sheath_field(V):
    def charge_density(p):
        ions = J / np.sqrt(u_bohm**2 + 2 * e * p / M)
        return ions - e * n_edge * np.exp(-p / Te)
    integral = quad(charge_density, 0, V, epsabs=0, epsrel=1e-11, limit=200)[0]
    return np.sqrt(2 * integral / eps0)


thickness = eps_r * eps0 / C            # layer that has the stated capacitance


def surface_charge(Vs, Ve):
    return eps_r * eps0 * (Vs - Ve) / thickness - eps0 * sheath_field(-Vs)


def surface_after(rate, current=J):
    charge = surface_charge(-V0, -V0) + current * T
    Ve = -V0 + rate * T
    return brentq(lambda Vs: surface_charge(Vs, Ve) - charge, -200, -20)


def solved_drift(rate, current=J):
    return (surface_after(rate, current) + V0) / T


ramp_found = brentq(lambda r: surface_after(r * 1e6) + V0, -15, -5) * 1e6
assert abs(ramp_found / ramp - 1) < 1e-6

# Wrong ramps: formula and field solution both fix the ion current at the
# surface, so this compares only their treatment of the small Cs.  The moving
# sheath edge, left out of both, lowers the real drift at flat electrode
# voltage by about 2 percent, which is more than the Cs correction.
for rate in (0.0, -8e6, -12e6):
    assert abs(solved_drift(rate) - drift_formula(rate)) < 0.02e6
assert abs(solved_drift(0.0) - J / C) > 0.02e6
drift_flat = solved_drift(0.0)

# Slow sheath capacitance: Child estimate against the full sheath field.
# Child theory drops the electrons and the entry speed, hence 20 percent.
dV = 0.1
Cs_full = eps0 * (sheath_field(V0 + dV) - sheath_field(V0 - dV)) / (2 * dV)
assert abs(Cs / Cs_full - 1) < 0.20

# Secondary emission raises the net positive current
ramp_secondary = -J * (1 + gamma) / C
drift_secondary = solved_drift(ramp, J * (1 + gamma))
assert abs(solved_drift(ramp_secondary, J * (1 + gamma))) < 1.0
assert abs(drift_secondary - drift_formula(ramp, J * (1 + gamma))) < 0.02e6

# Electron current over the sheath barrier
V_float = Te * np.log(np.sqrt(M / (2 * np.pi * m_e)))
V_one_percent = V_float + Te * np.log(100)


def electron_ratio(V):
    return np.exp((V_float - V) / Te)


def electron_ratio_integrated(V):
    low = np.sqrt(2 * V / Te)
    flux = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                low, low + 12, epsabs=0, epsrel=1e-10)[0]
    return np.sqrt(M / m_e) * flux


assert abs(electron_ratio_integrated(V_float) - 1) < 1e-6
assert abs(electron_ratio_integrated(V_one_percent) - 0.01) < 1e-7


# Ion energies: follow ions through a slowly changing Child sheath
def track_ions(surface_rate):
    def sheath_voltage(t):
        return V0 - surface_rate * t

    def motion(t, state):
        y, v = state                    # distance to surface, inward speed
        V = sheath_voltage(t)
        s = child_thickness(V)
        x = max(s - y, 0.0)
        return [-v, e / M * 4 / 3 * V / s * np.cbrt(x / s)]

    def hit(t, state):
        return state[0]
    hit.terminal = True
    energies, arrivals, transits = [], [], []
    for start in np.linspace(0, T - 0.15 * US, 12):
        y_start = child_thickness(sheath_voltage(start))
        run = solve_ivp(motion, (start, start + US), [y_start, u_bohm],
                        events=hit, rtol=1e-9, atol=[1e-13, 1e-6])
        assert len(run.t_events[0]) == 1
        speed = run.y_events[0][0][1]
        energies.append(M * speed**2 / (2 * e))
        arrivals.append(run.t_events[0][0])
        transits.append(run.t_events[0][0] - start)
    return np.array(energies), np.array(arrivals), np.array(transits)


W_held, t_held, transit = track_ions(solved_drift(ramp))
W_flat, t_flat, _ = track_ions(drift_flat)
assert np.max(np.abs(W_held - (V0 + Te / 2))) < 0.01
spread_flat = np.ptp(W_flat)
expected_spread = drift_flat * np.ptp(t_flat)
# ions respond to a slightly earlier voltage, with a nearly constant lag
assert abs(spread_flat / expected_spread - 1) < 0.03

# Remaining neglected effects
Ve_end = -V0 + ramp * T
layer_voltage = -V0 - Ve_end
layer_field = layer_voltage / thickness
leak_ratio = layer_field / resistivity / J
gas_density = pressure_mTorr * 1e-3 * const.torr / (const.k * T_gas)
free_path = 1 / (gas_density * sigma_cx)
collided = 1 - np.exp(-s0 / free_path)
J_random = J * electron_ratio(0.0)
reset_time = J * T / (J_random - J)
assert layer_field < E_break and leak_ratio < 1e-3


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("ion current density", J * 0.1, "mA/cm2")
show("insulator capacitance", C * 1e8, "pF/cm2")
show("electron temperature", Te, "eV")
show("surface below sheath edge", V0, "V")
show("ramp duration", T / US, "us")
show("holding ramp, formula", ramp * 1e-6, "V/us", ".4f")
show("holding ramp, field solution", ramp_found * 1e-6, "V/us", ".4f")
show("electrode voltage at start", -V0, "V")
show("electrode voltage at end", Ve_end, "V")
show("surface voltage at end, ramped", surface_after(ramp), "V", ".3f")
show("surface voltage at end, flat", surface_after(0.0), "V", ".2f")
show("surface drift, flat, solved", drift_flat * 1e-6, "V/us", ".3f")
show("surface drift, flat, formula", drift_formula(0) * 1e-6, "V/us", ".3f")
for r in (-8e6, -12e6):
    show(f"drift at ramp {r*1e-6:.0f} V/us, solved",
         solved_drift(r) * 1e-6, "V/us", ".3f")
    show(f"drift at ramp {r*1e-6:.0f} V/us, formula",
         drift_formula(r) * 1e-6, "V/us", ".3f")
show("Bohm speed", u_bohm * 1e-3, "km/s", ".3f")
show("sheath-edge density", n_edge * 1e-6, "cm^-3", ".2e")
show("Child sheath thickness", s0 * 1e3, "mm", ".3f")
show("sheath capacitance, Child", Cs * 1e8, "pF/cm2", ".3f")
show("sheath capacitance, full field", Cs_full * 1e8, "pF/cm2", ".3f")
show("floating sheath voltage", V_float, "V", ".2f")
show("sheath voltage for 1% electrons", V_one_percent, "V", ".2f")
show("electron/ion current at surface", electron_ratio(V0), "", ".1e")
show("ion energy, held, lowest", W_held.min(), "eV", ".2f")
show("ion energy, held, highest", W_held.max(), "eV", ".2f")
show("ion energy, flat, lowest", W_flat.min(), "eV", ".2f")
show("ion energy, flat, highest", W_flat.max(), "eV", ".2f")
show("energy spread, flat, tracked", spread_flat, "eV", ".2f")
show("drift times arrival span", expected_spread, "V", ".2f")
show("first tracked arrival, flat", t_flat[0] / US, "us", ".3f")
show("last tracked arrival, flat", t_flat[-1] / US, "us", ".3f")
show("ion transit in Child field, held", transit[0] / US, "us", ".3f")
show("secondary yield (rough)", gamma, "")
show("holding ramp with secondaries", ramp_secondary * 1e-6, "V/us", ".2f")
show("drift if secondaries ignored", drift_secondary * 1e-6, "V/us", ".3f")
show("relative permittivity (rough)", eps_r, "")
show("alumina thickness", thickness * 1e6, "um", ".1f")
show("layer voltage at end", layer_voltage, "V", ".1f")
show("layer field at end", layer_field * 1e-8, "MV/cm", ".4f")
show("breakdown field (rough)", E_break * 1e-8, "MV/cm")
show("resistivity (rough)", resistivity * 100, "ohm cm", ".0e")
show("leakage/ion current at end", leak_ratio, "", ".1e")
show("gas pressure", pressure_mTorr, "mTorr")
show("gas temperature", T_gas, "K")
show("charge-exchange section (rough)", sigma_cx * 1e4, "cm2", ".0e")
show("charge-exchange free path", free_path * 1e3, "mm", ".2f")
show("ions colliding in Child thickness", collided * 100, "%", ".1f")
show("charge collected in ramp", J * T * 1e5, "nC/cm2", ".2f")
show("random electron current", J_random * 0.1, "mA/cm2", ".1f")
show("rough electron reset, no barrier", reset_time * 1e9, "ns", ".1f")
print("done: every assertion held")
```

Running it gives:

```
ion current density: 1 mA/cm2
insulator capacitance: 100 pF/cm2
electron temperature: 3 eV
surface below sheath edge: 100 V
ramp duration: 2 us
holding ramp, formula: -10.0000 V/us
holding ramp, field solution: -10.0000 V/us
electrode voltage at start: -100 V
electrode voltage at end: -120 V
surface voltage at end, ramped: -100.000 V
surface voltage at end, flat: -80.08 V
surface drift, flat, solved: 9.961 V/us
surface drift, flat, formula: 9.968 V/us
drift at ramp -8 V/us, solved: 1.993 V/us
drift at ramp -8 V/us, formula: 1.994 V/us
drift at ramp -12 V/us, solved: -1.993 V/us
drift at ramp -12 V/us, formula: -1.994 V/us
Bohm speed: 2.692 km/s
sheath-edge density: 2.32e+10 cm^-3
Child sheath thickness: 0.930 mm
sheath capacitance, Child: 0.317 pF/cm2
sheath capacitance, full field: 0.361 pF/cm2
floating sheath voltage: 14.04 V
sheath voltage for 1% electrons: 27.85 V
electron/ion current at surface: 3.6e-13
ion energy, held, lowest: 101.50 eV
ion energy, held, highest: 101.50 eV
ion energy, flat, lowest: 82.76 eV
ion energy, flat, highest: 101.16 eV
energy spread, flat, tracked: 18.40 eV
drift times arrival span: 18.37 V
first tracked arrival, flat: 0.090 us
last tracked arrival, flat: 1.934 us
ion transit in Child field, held: 0.090 us
secondary yield (rough): 0.1
holding ramp with secondaries: -11.00 V/us
drift if secondaries ignored: 0.996 V/us
relative permittivity (rough): 9
alumina thickness: 79.7 um
layer voltage at end: 20.0 V
layer field at end: 0.0025 MV/cm
breakdown field (rough): 0.1 MV/cm
resistivity (rough): 1e+14 ohm cm
leakage/ion current at end: 2.5e-08
gas pressure: 10 mTorr
gas temperature: 300 K
charge-exchange section (rough): 5e-15 cm2
charge-exchange free path: 6.21 mm
ions colliding in Child thickness: 13.9 %
charge collected in ramp: 2.00 nC/cm2
random electron current: 107.7 mA/cm2
rough electron reset, no barrier: 18.8 ns
done: every assertion held
```
